# Why Film Shear Sits at the Edge yet Bends the Wafer: test program

```python
# RESULT UNDER TEST
# A uniformly stressed thin film exerts shear on its wafer only near the film
# edge. The edge zone delivers the force F = stress * film thickness, and this
# off-centre force bends the wafer: curvature = 6 F / (modulus * thickness^2).
# The modulus is E/(1-nu^2) for a plane-strain strip, E/(1-nu) for a disc.
# Strip model: x along the wafer (symmetry plane at x=0), y through thickness.
# Units in the strip model: micrometre and GPa; 1 GPa um = 1000 N/m.
# Shear is positive when the film pulls the wafer surface inward.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.constants import g as gravity

# Rough typical inputs: nitride film on a 300 mm (100) silicon wafer
h_film, h_wafer, stress = 0.5, 775.0, 0.4
young_film, nu_film = 200.0, 0.25
c11, c12, c44 = 166.0, 64.0, 80.0
density, radius, rim_gap = 2330.0, 0.150, 0.003
det = (c11 - c12) * (c11 + 2 * c12)
s11, s12, s44 = (c11 + c12) / det, -c12 / det, 1 / c44
young, nu = 1 / s11, -s12 / s11
young_110 = 1 / (s11 - (s11 - s12 - s44 / 2) / 2)
plane_wafer = young / (1 - nu**2)
plane_film = young_film / (1 - nu_film**2)
biaxial = young / (1 - nu)
film_half, overhang = 6 * h_wafer, rim_gap * 1e6


def graded(length, first, growth, cap):
    """Element ends measured from the film edge or from the interface."""
    steps, size = [], first
    while sum(steps) < length:
        steps.append(min(size, cap))
        size *= growth
    ends = np.concatenate([[0.0], np.cumsum(steps)])
    return ends * length / ends[-1]


def line_matrices(ends, active):
    """Integrals of N_i N_j, N_i' N_j', N_i' N_j for quadratic elements."""
    n = 2 * len(ends) - 1
    mass, stiff, mixed = np.zeros((3, n, n))
    for e in np.flatnonzero(active):
        size, s = ends[e + 1] - ends[e], slice(2 * e, 2 * e + 3)
        mass[s, s] += size / 30 * np.array([[4, 2, -1], [2, 16, 2], [-1, 2, 4]])
        stiff[s, s] += np.array([[7, -8, 1], [-8, 16, -8], [1, -8, 7]]) / (3 * size)
        mixed[s, s] += np.array([[-3, -4, 1], [4, 0, -4], [-1, 4, 3]]) / 6
    return mass, stiff, mixed


def elastic_constants(e_mod, poisson):
    base = e_mod / ((1 + poisson) * (1 - 2 * poisson))
    return base * (1 - poisson), base * poisson, e_mod / (2 * (1 + poisson))


def stiffness(along, across, e_mod, poisson):
    direct, cross, shear = elastic_constants(e_mod, poisson)
    mx, kx, gx = [sp.csr_matrix(m) for m in along]
    my, ky, gy = [sp.csr_matrix(m) for m in across]
    uu = direct * sp.kron(kx, my) + shear * sp.kron(mx, ky)
    vv = direct * sp.kron(mx, ky) + shear * sp.kron(kx, my)
    uv = cross * sp.kron(gx, gy.T) + shear * sp.kron(gx.T, gy)
    return sp.bmat([[uu, uv], [uv.T, vv]]).tocsr()


def solve_free(matrix, loads, free):
    factor = splu(matrix[free][:, free].tocsc(), permc_spec="MMD_AT_PLUS_A",
                  diag_pivot_thresh=0.0, options={"SymmetricMode": True})
    result = np.zeros_like(loads)
    result[free] = factor.solve(np.ascontiguousarray(loads[free]))
    return result


class Strip:
    """Film on wafer; load column 0 uniform stress, column 1 parabolic."""

    def __init__(self, first, growth):
        cap = 0.25 * h_wafer
        inner = graded(film_half, first, growth, cap)
        outer = graded(overhang, first, growth, cap)
        depth = graded(h_wafer, first, growth, cap)
        height = graded(h_film, first, growth, 0.25 * h_film)
        xe = np.concatenate([film_half - inner[::-1], film_half + outer[1:]])
        ye = np.concatenate([h_wafer - depth[::-1], h_wafer + height[1:]])
        self.n_in, n_dep = len(inner) - 1, len(depth) - 1
        ex, ey = np.arange(len(xe) - 1), np.arange(len(ye) - 1)
        film_x = line_matrices(xe, ex < self.n_in)
        film_y = line_matrices(ye, ey >= n_dep)
        self.k_wafer = stiffness(line_matrices(xe, ex >= 0),
                                 line_matrices(ye, ey < n_dep), young, nu)
        k_all = self.k_wafer + stiffness(film_x, film_y, young_film, nu_film)
        self.nx, self.ny = 2 * len(xe) - 1, 2 * len(ye) - 1
        self.size = self.nx * self.ny
        self.x = np.empty(self.nx)
        self.x[::2], self.x[1::2] = xe, (xe[1:] + xe[:-1]) / 2
        profile = stress * np.column_stack(
            [np.ones(self.nx), 1 - 0.5 * (self.x / film_half)**2])
        y_weight = film_y[0].sum(axis=1)
        loads = np.zeros((2 * self.size, 2))
        for c in range(2):
            loads[:self.size, c] = -np.kron(film_x[2] @ profile[:, c], y_weight)
        disp = solve_free(k_all, loads, self.free_dofs(k_all))
        self.v_bottom = self.bottom(disp[:, 0])
        # forces exerted by the film on the wafer at interface nodes
        self.face = np.arange(self.nx) * self.ny + 2 * n_dep
        reaction = self.k_wafer @ disp
        self.force_x = reaction[self.face].copy()
        self.force_y = reaction[self.size + self.face].copy()
        self.force_x[0] = 0.0   # symmetry-plane reaction is not film traction
        nf = 2 * self.n_in + 1
        q = -np.linalg.solve(film_x[0][:nf, :nf], self.force_x[:nf])
        self.length = np.diff(xe[:self.n_in + 1])
        part = (q[:-2:2] + 4 * q[1::2] + q[2::2]) * self.length[:, None] / 6
        self.dist = film_half - xe[:self.n_in + 1]
        self.delivered = np.vstack([np.cumsum(part[::-1], axis=0)[::-1],
                                    np.zeros((1, 2))])
        self.mean_shear = part / self.length[:, None]
        # film force from the stresses inside the film, element by element
        u = disp[:self.size, 0].reshape(self.nx, self.ny)[:nf] @ y_weight
        v = disp[self.size:, 0].reshape(self.nx, self.ny)[:nf]
        gap = v[:, -1] - v[:, 2 * n_dep]
        direct, cross, _ = elastic_constants(young_film, nu_film)
        self.film_force = (stress * h_film + direct * (u[2::2] - u[:-2:2])
                           / self.length
                           + cross * (gap[:-2:2] + 4 * gap[1::2] + gap[2::2]) / 6)

    def free_dofs(self, matrix):
        free = matrix.diagonal() > 0
        free[:self.ny] = False      # no sideways motion on the symmetry plane
        free[self.size] = False     # one vertical support
        return np.flatnonzero(free)

    def bottom(self, column):
        return column[self.size:].reshape(self.nx, self.ny)[:, 0]

    def curvature(self, v, low, high):
        pick = (self.x >= low) & (self.x <= high)
        return 2 * np.polyfit(self.x[pick] / h_wafer, v[pick], 2)[0] / h_wafer**2

    def share(self, d):
        """Part of stress*thickness delivered within distance d of the edge."""
        return np.interp(np.log(d), np.log(self.dist[:-1][::-1]),
                         self.delivered[:-1, 0][::-1]) / (stress * h_film)

    def shear_at(self, d, case=0):
        middle = np.sqrt(self.dist[:-2] * self.dist[1:-1])
        scaled = self.mean_shear[:-1, case] * middle**2
        return np.interp(np.log(d), np.log(middle[::-1]), scaled[::-1]) / d**2


coarse = Strip(0.1 * h_film, 1.45)
fine = Strip(0.05 * h_film, 1.3)
kap = fine.curvature(fine.v_bottom, 0, 3 * h_wafer)
kap_coarse = coarse.curvature(coarse.v_bottom, 0, 3 * h_wafer)
shift_kap = abs(kap_coarse / kap - 1)
shift_share = abs(coarse.share(h_film) - fine.share(h_film))
assert shift_kap < 1e-3 and shift_share < 0.02

# The traction gathered from the edge inward equals the force in the film
gathered = (fine.delivered[1:, 0] + fine.delivered[:-1, 0]) / 2
away = fine.dist[1:] > 0.5 * h_film
balance = np.max(np.abs(gathered - fine.film_force)[away]) / (stress * h_film)
assert balance < 0.01
n_center = fine.film_force[0]
relax = 4 * plane_film * h_film / (plane_wafer * h_wafer)
assert abs(n_center / (stress * h_film) - (1 - relax)) < 2e-4

# Shear is absent far inside for uniform stress, present for varying stress
assert abs(fine.shear_at(2 * h_wafer)) < 1e-7 * stress
graded_shear = fine.shear_at(film_half / 2, case=1)
graded_rule = h_film * stress / (2 * film_half)
assert abs(graded_shear / graded_rule - 1) < 0.02

# Tail law; next terms, mainly the spread of the edge force, add about 7 % here
d_tail = 100 * h_film
tail_rule = 2 / np.pi * plane_film / plane_wafer * stress * (h_film / d_tail)**2
assert abs(fine.shear_at(d_tail) / tail_rule - 1) < 0.15

# Curvature from the off-centre film force; the bare overhang bends near the
# film edge and is nearly straight from 1.5 wafer thicknesses outward
kap_rule = 6 * n_center * (1 + h_film / h_wafer) / (plane_wafer * h_wafer**2)
assert abs(kap / kap_rule - 1) < 1e-3
kap_out = fine.curvature(fine.v_bottom, film_half + 1.5 * h_wafer,
                         film_half + overhang)
assert abs(kap_out / kap) < 0.01

# Bare wafer loaded by edge forces only, interior forces only, one line force
near = fine.x > film_half - h_wafer
trial = np.zeros((2 * fine.size, 3))
for col, chosen in enumerate([near, ~near]):
    trial[fine.face, col] = fine.force_x[:, 0] * chosen
    trial[fine.size + fine.face, col] = fine.force_y[:, 0] * chosen
trial[fine.face[2 * fine.n_in], 2] = -n_center
bare = solve_free(fine.k_wafer, trial, fine.free_dofs(fine.k_wafer))
kap_edge, kap_inside, kap_line = [
    fine.curvature(fine.bottom(bare[:, c]), 0, 3 * h_wafer) for c in range(3)]
assert abs(kap_edge / kap - 1) < 5e-3 and abs(kap_inside / kap) < 5e-3
assert abs(kap_line * plane_wafer * h_wafer**2 / (6 * n_center) - 1) < 1e-3

# Circular wafer in SI units: minimize plate energy over the radial slope
t, e_si = h_wafer * 1e-6, young * 1e9
edge_force = stress * h_film * 1e3
moment = edge_force * t / 2
rigidity = e_si * t**3 / (12 * (1 - nu**2))
r = np.linspace(0, radius, 301)


def plate_slope(ring, ring_moment, pressure):
    n = len(r)
    k, f = np.zeros((n, n)), np.zeros(n)
    for i in range(n - 1):
        size = r[i + 1] - r[i]
        for z in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
            shape, slope = np.array([1 - z, 1 + z]) / 2, np.array([-1, 1]) / size
            p = shape @ r[i:i + 2]
            k[i:i + 2, i:i + 2] += rigidity * size / 2 * (
                np.outer(slope, slope) * p + np.outer(shape, shape) / p)
            f[i:i + 2] += pressure * p**2 / 2 * shape * size / 2
    k[-1, -1] += rigidity * nu
    f[ring] += ring_moment * r[ring]
    return np.concatenate([[0.0], np.linalg.solve(k[1:, 1:], f[1:])])


def rise(slope):
    return np.sum((slope[1:] + slope[:-1]) / 2 * np.diff(r))


kap_disc = 6 * edge_force / (biaxial * 1e9 * t**2)
bow = kap_disc * radius**2 / 2
full = plate_slope(300, moment, 0.0)
assert np.allclose(full[1:] / r[1:], kap_disc, rtol=1e-6)
assert abs(rise(full) / bow - 1) < 1e-6
ring_index = int(np.argmin(abs(r - (radius - rim_gap))))
bow_gap = rise(plate_slope(ring_index, moment, 0.0))
sag = rise(plate_slope(300, 0.0, density * gravity * t))

# Large deflection: least stretching energy of a spherical cap of this bow
z, w = np.polynomial.legendre.leggauss(12)
p, w = radius * (z + 1) / 2, w * radius / 2
w = w * p
pairs = [(kap_disc**2 * p**2 / 2, 0 * p), (1 + 0 * p, 1 + 0 * p),
         (3 * p**2 / radius**2, p**2 / radius**2)]


def product(a, b):
    return np.sum(w * (a[0] * b[0] + a[1] * b[1] + nu * (a[0] * b[1] + a[1] * b[0])))


gram = np.array([[product(a, b) for b in pairs] for a in pairs])
least = gram[0, 0] - gram[0, 1:] @ np.linalg.solve(gram[1:, 1:], gram[1:, 0])
stretch = e_si * t / (2 * (1 - nu**2)) * least
bend = rigidity * (1 + nu) * kap_disc**2 * np.sum(w)
nonlinear = 2 * stretch / bend
assert abs(nonlinear / ((1 - nu) * (bow / t)**2 / 4) - 1) < 1e-6

print("INPUTS (rough typical values)")
print(f"film thickness {h_film*1e3:.0f} nm, film stress {stress*1e3:.0f} MPa")
print(f"film Young modulus {young_film:.0f} GPa, Poisson ratio {nu_film:.2f}")
print(f"wafer thickness {h_wafer:.0f} um, wafer radius {radius*1e3:.0f} mm")
print(f"uncovered rim width {rim_gap*1e3:.0f} mm")
print(f"silicon C11, C12, C44: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"silicon E<100> {young:.1f} GPa, Poisson ratio {nu:.3f}")
print(f"silicon biaxial modulus {biaxial:.1f} GPa")
print(f"plane-strain moduli: wafer {plane_wafer:.1f}, film {plane_film:.1f} GPa")
print(f"strip model: film half-length {film_half/1e3:.2f} mm")
print("EDGE ZONE (strip model, isotropic wafer)")
for m in (1, 10, 100):
    print(f"force share within {m*h_film:.1f} um of edge: {fine.share(m*h_film):.4f}")
print(f"force share within one wafer thickness: {fine.share(h_wafer):.5f}")
print(f"mean shear in first {h_film:.1f} um: {fine.share(h_film)*stress*1e3:.0f} MPa")
print(f"shear at {10*h_film:.0f} um: {fine.shear_at(10*h_film)*1e3:.2f} MPa")
print(f"shear at {d_tail:.0f} um: {fine.shear_at(d_tail)*1e6:.1f} kPa")
print(f"tail law at {d_tail:.0f} um: {tail_rule*1e6:.1f} kPa")
print(f"shear at 1 wafer thickness (order of magnitude): {fine.shear_at(h_wafer)*1e9:.1f} Pa")
print(f"shear at 2 wafer thicknesses (order of magnitude): {fine.shear_at(2*h_wafer)*1e9:.2f} Pa")
print(f"largest force-balance error / F: {balance:.1e}")
print(f"parabolic stress, shear halfway from center to edge: {graded_shear*1e6:.2f} kPa")
print(f"same from stress gradient: {graded_rule*1e6:.2f} kPa")
print("CAUSE OF BENDING (strip model)")
print(f"strip curvature, computed: {kap*1e6:.6f} 1/m")
print(f"strip curvature, film-force formula: {kap_rule*1e6:.6f} 1/m")
print(f"curvature share, edge forces only: {kap_edge/kap:.5f}")
print(f"curvature share, interior forces only: {kap_inside/kap:.1e}")
print(f"curvature share, single edge line force: {kap_line/kap:.5f}")
print(f"curvature fitted to far overhang / covered part: {kap_out/kap:.1e}")
print(f"mesh shift, curvature: {shift_kap:.1e} (relative)")
print(f"mesh shift, force share in first {h_film:.1f} um: {shift_share:.4f}")
print("WHOLE WAFER")
print(f"edge force {edge_force:.1f} N/m, edge moment {moment:.4f} N m/m")
print(f"curvature {kap_disc:.5f} 1/m, radius of curvature {1/kap_disc:.1f} m")
print(f"bow {bow*1e6:.1f} um = {bow*1e3:.4f} mm")
print("NEGLECTED EFFECTS")
print(f"bow with uncovered rim: {bow_gap*1e6:.1f} um ({(bow_gap/bow-1)*100:.2f} %)")
print(f"large-deflection lowering of curvature: {nonlinear*100:.2f} %")
print(f"gravity sag, rim-supported isotropic plate: {sag*1e6:.1f} um")
print(f"film force lost to wafer compliance (strip): {relax*100:.2f} %")
print(f"silicon E<110>/E<100>: {young_110/young:.3f}")
print(f"normal pressure of bowed film: {2*edge_force*kap_disc:.2f} Pa")
print("success")
```

Running it gives:

```
INPUTS (rough typical values)
film thickness 500 nm, film stress 400 MPa
film Young modulus 200 GPa, Poisson ratio 0.25
wafer thickness 775 um, wafer radius 150 mm
uncovered rim width 3 mm
silicon C11, C12, C44: 166, 64, 80 GPa
silicon E<100> 130.4 GPa, Poisson ratio 0.278
silicon biaxial modulus 180.7 GPa
plane-strain moduli: wafer 141.3, film 213.3 GPa
strip model: film half-length 4.65 mm
EDGE ZONE (strip model, isotropic wafer)
force share within 0.5 um of edge: 0.3862
force share within 5.0 um of edge: 0.8835
force share within 50.0 um of edge: 0.9878
force share within one wafer thickness: 0.99613
mean shear in first 0.5 um: 154 MPa
shear at 5 um: 4.66 MPa
shear at 50 um: 41.1 kPa
tail law at 50 um: 38.4 kPa
shear at 1 wafer thickness (order of magnitude): -5.1 Pa
shear at 2 wafer thicknesses (order of magnitude): -0.46 Pa
largest force-balance error / F: 2.2e-03
parabolic stress, shear halfway from center to edge: 21.38 kPa
same from stress gradient: 21.51 kPa
CAUSE OF BENDING (strip model)
strip curvature, computed: 0.014091 1/m
strip curvature, film-force formula: 0.014091 1/m
curvature share, edge forces only: 1.00002
curvature share, interior forces only: -1.8e-05
curvature share, single edge line force: 0.99936
curvature fitted to far overhang / covered part: 4.9e-05
mesh shift, curvature: 3.4e-07 (relative)
mesh shift, force share in first 0.5 um: 0.0016
WHOLE WAFER
edge force 200.0 N/m, edge moment 0.0775 N m/m
curvature 0.01106 1/m, radius of curvature 90.4 m
bow 124.4 um = 0.1244 mm
NEGLECTED EFFECTS
bow with uncovered rim: 122.6 um (-1.48 %)
large-deflection lowering of curvature: 0.47 %
gravity sag, rim-supported isotropic plate: 105.5 um
film force lost to wafer compliance (strip): 0.39 %
silicon E<110>/E<100>: 1.302
normal pressure of bowed film: 4.42 Pa
success
```
